# Independent Poisson Counts of Segregating Dopants in Disjoint Depth Slices

## One burst and one layer

Let a random number $N$ of dopant atoms land on a patch of a growing crystal, with the Poisson law of mean $\Lambda$. One layer then grows. Each atom is buried with probability $p$ or rides up to the new surface with probability $q=1-p$, independently of the others. Let $B$ atoms be buried and $S$ remain on the surface.

To find $B=b$ and $S=s$, there must have been $N=b+s$ atoms, of which some $b$ were buried. Hence

$$
P(b,s)=\frac{e^{-\Lambda}\Lambda^{b+s}}{(b+s)!}\,\frac{(b+s)!}{b!\,s!}\,p^b q^s .
\tag{1}
$$

The factorials of $b+s$ cancel. Writing $e^{-\Lambda}=e^{-p\Lambda}e^{-q\Lambda}$ and sharing the powers of $\Lambda$ gives

$$
P(b,s)=\frac{e^{-p\Lambda}(p\Lambda)^b}{b!}\;\frac{e^{-q\Lambda}(q\Lambda)^s}{s!}.
\tag{2}
$$

The buried and surviving numbers are independent Poisson variables, although they come from the same burst. An atom that is buried cannot also survive, which by itself would make the two numbers compete. But a large $B$ also suggests that the burst was large, which favours a large $S$. For a Poisson burst the two effects cancel.

The survivors are again a Poisson population, independent of what lies below, so the next layer can repeat the argument. The general case adds arrivals during growth and burial probabilities that change with time.

## The growth model

Layers $n=1,\dots,M$ grow on a patch that is initially free of dopants. Dopants arrive as a Poisson process whose rate may vary in time but is prescribed. The numbers $A_k$ arriving during different layers $k$ are therefore independent Poisson variables, with means $\lambda_k$. At the end of layer $n$, each atom on the surface, old or new, is buried with probability $p_n$ or rides up with probability $q_n=1-p_n$. These trials are independent of one another, of the arrivals and of the number of atoms present.

This is the meaning of linear incorporation here. A linear law for the mean alone is not enough. Suppose that the whole surface population is buried together with probability $p$, and otherwise survives together. The mean buried number is still $p\Lambda$, but $BS=0$ in every run, so the covariance of $B$ and $S$ is $0-(p\Lambda)(q\Lambda)=-pq\Lambda^2$.

An atom that arrives in layer $k$ is buried in layer $n\ge k$ if it survives the trials $k,\dots,n-1$ and fails to survive trial $n$:

$$
\Pi_{kn}=p_n\prod_{l=k}^{n-1}q_l ,\qquad n\ge k ,
\tag{3}
$$

where the empty product is one, and $\Pi_{kn}=0$ for $n<k$. Choose disjoint depth slices $j=1,\dots,J$, each a set of layers. The atom ends in slice $j$ with probability

$$
P_j(k)=\sum_{n\in j}\Pi_{kn}.
\tag{4}
$$

Let $j=0$ denote every other fate, including remaining on the surface. The fates exclude one another and exhaust the possibilities, so $\sum_{j=0}^{J}P_j(k)=1$. The surface can equally be given a label of its own.

## The joint law

Let $N_j$ be the final count with fate $j$. Its joint generating function is the mean of $\prod_j x_j^{N_j}$, with $0\le x_j\le1$; the coefficients of its power series are the joint probabilities. One atom from layer $k$ contributes the factor $x_j$ with probability $P_j(k)$, and so has mean factor $\sum_jP_j(k)x_j$. Given $A_k$ such atoms with independent fates, the mean is this sum to the power $A_k$. Averaging over $A_k$ gives

$$
\sum_{A=0}^{\infty}\frac{e^{-\lambda_k}\lambda_k^A}{A!}\Big[\sum_jP_j(k)x_j\Big]^A
=\exp\Big\{\lambda_k\Big[\sum_jP_j(k)x_j-1\Big]\Big\}.
\tag{5}
$$

Since the fate probabilities add to one, the square bracket on the right is $\sum_jP_j(k)(x_j-1)$. Atoms from different arrival layers are independent, so their generating functions multiply and the exponents add:

$$
\Big\langle\prod_jx_j^{N_j}\Big\rangle
=\prod_j e^{\mu_j(x_j-1)},\qquad
\mu_j=\sum_k\lambda_kP_j(k).
\tag{6}
$$

Each factor is the generating function of a Poisson variable of mean $\mu_j$, and a product of functions of separate $x_j$ means independence. This proves the result for any number of disjoint slices and the surface together. An independent Poisson population present at the start only adds to $\lambda_1$.

Smearing enters through the values of $\mu_j$ alone. Neighbouring slices may have similar means because the same pulse feeds both, but that is a relation between averages. It does not make an excess in one slice of one sample a sign of an excess in the next.

Later diffusion preserves the result if each atom moves independently. If an atom buried in layer $n$ ends in slice $j$ with probability $D_{jn}$, then (4) is replaced by $P_j(k)=\sum_n\Pi_{kn}D_{jn}$, and (5) and (6) follow as before.

## The smeared profile of a pulse

Let the flux be constant for $L$ layers, with $\lambda$ arrivals per layer, and let $p$ be constant. The mean number buried in layer $n$ is $m_n=\sum_k\lambda_k\Pi_{kn}$. During the pulse, the geometric sum gives

$$
m_n=\lambda p\sum_{k=1}^{n}q^{n-k}
=\lambda p\,\frac{1-q^n}{1-q}=\lambda(1-q^n),\qquad n\le L .
\tag{7}
$$

After the pulse the arrival sum stops at $L$:

$$
m_n=\lambda p\,q^{n-L}\sum_{k=1}^{L}q^{L-k}
=\lambda(1-q^L)q^{n-L},\qquad n>L .
\tag{8}
$$

With layer thickness $d$ and segregation length $\Delta$, defined by $q=e^{-d/\Delta}$, the factor $q^n$ is $e^{-nd/\Delta}$. The profile rises over the length $\Delta$ and later decays over the same length. If $p\to1$, then $m_n\to\lambda$ inside the pulse and zero above it, so the smearing vanishes. The counts are independent in this limit and at every larger $\Delta$.

Summing (7) over the pulse, and (8) over later layers $a$ to $b$, gives

$$
\mu_{1\ldots L}=\lambda\Big[L-\frac{q(1-q^L)}{p}\Big],\qquad
\mu_{a\ldots b}=\lambda(1-q^L)\,q^{a-L}\,\frac{1-q^{b-a+1}}{p}.
\tag{9}
$$

## What the Poisson total does

Consider now atoms with independent fates and a common set of fate probabilities $P_j$, but a total $N$ of any law with finite variance. For two different slices, $N_iN_j$ counts ordered pairs of different atoms, the first in $i$ and the second in $j$. There are $N(N-1)$ ordered pairs, so $\langle N_iN_j\rangle=P_iP_j\langle N(N-1)\rangle$. Subtracting $\langle N_i\rangle\langle N_j\rangle=P_iP_j\langle N\rangle^2$ gives

$$
\mathrm{Cov}(N_i,N_j)=P_iP_j\,(\mathrm{Var}\,N-\langle N\rangle),\qquad i\ne j .
\tag{10}
$$

Within one slice there is also the term $\langle N_i\rangle$, because $N_i^2=N_i(N_i-1)+N_i$:

$$
\mathrm{Var}\,N_i=P_i\langle N\rangle+P_i^2(\mathrm{Var}\,N-\langle N\rangle).
\tag{11}
$$

The bracket in (10) holds the competition for atoms, $-\langle N\rangle$, and the shared fluctuation of the total, $\mathrm{Var}\,N$. They cancel for a Poisson total. For a fixed total the covariance is $-NP_iP_j$.

Zero covariance is weaker than independence. Let $N$ be 6 or 12 with equal chance. Its mean is 9 and its variance is $3^2=9$, so (10) vanishes. Yet $N_i=12$ and $N_j=12$ are each possible and cannot occur together.

For one burst split into buried and surviving atoms with $0<p<1$, independence in fact requires a Poisson total. Let $G(x)=\langle x^N\rangle$. The joint generating function of the split is $G(px+qy)$, and setting $y=1$ or $x=1$ gives the separate ones. Independence therefore demands

$$
G(px+qy)=G(px+q)\,G(p+qy).
\tag{12}
$$

Put $u=p(x-1)$, $v=q(y-1)$ and $H(u)=\ln G(1+u)$. The three arguments in (12) are $1+u+v$, $1+u$ and $1+v$, so

$$
H(u+v)=H(u)+H(v),\qquad -p<u<0,\quad -q<v<0 .
\tag{13}
$$

Here $G$ is positive and differentiable, being a power series with non-negative coefficients at an argument between 0 and 1. Differentiating with respect to $u$ gives $H'(u+v)=H'(u)$. For fixed $u$, $H'$ is thus constant on the interval from $u-q$ to $u$. As $u$ runs from $-p$ to 0, these overlapping intervals cover $-1$ to 0, so $H'$ is one constant $\Lambda$ there. Since $H(0)=0$, $G(x)=e^{\Lambda(x-1)}$, which is the Poisson law.

## Groups, shared drift and crowding

**Arrival in groups.** Let atoms arrive $g$ at a time, then separate and have independent fates. The number $Q$ of groups in layer $k$ is Poisson with mean $\lambda_k/g$. Let $X_i$ be the number of atoms of one group that end in slice $i$. Given $Q$, the covariance of the sums over groups is $Q\,\mathrm{Cov}(X_i,X_j)$, and their means are $Q\langle X_i\rangle$ and $Q\langle X_j\rangle$. The total covariance is therefore $\langle Q\rangle\mathrm{Cov}(X_i,X_j)+\mathrm{Var}(Q)\langle X_i\rangle\langle X_j\rangle$. Because $\mathrm{Var}\,Q=\langle Q\rangle$, this equals $\langle Q\rangle\langle X_iX_j\rangle$. Counting ordered pairs within a group gives $\langle X_iX_j\rangle=g(g-1)P_i(k)P_j(k)$, and hence

$$
\mathrm{Cov}(N_i,N_j)=(g-1)\sum_k\lambda_kP_i(k)P_j(k),\qquad i\ne j .
\tag{14}
$$

**Shared drift.** If flux or temperature varies from run to run, let $\theta$ denote the whole growth history. For given $\theta$ the counts are independent, so $\langle N_iN_j\rangle_\theta=\mu_i(\theta)\mu_j(\theta)$. Averaging over histories and subtracting the product of the overall means leaves

$$
\mathrm{Cov}(N_i,N_j)=\mathrm{Cov}_\theta[\mu_i(\theta),\mu_j(\theta)],\qquad i\ne j .
\tag{15}
$$

**Crowding.** If the burial probability depends on the number present, $p^bq^s$ in (1) becomes $p(b+s)^b[1-p(b+s)]^s$. This does not in general separate into a function of $b$ and a function of $s$.

## A light silicon pulse in GaAs

Take silicon on GaAs(001) with rough values: 850 K, lattice constant 0.565 nm, $d=0.2825$ nm and $\Delta=3$ nm. Then $q=e^{-0.2825/3}=0.9101$ and $p=0.0899$. A dose of $10^{11}$ cm$^{-2}$, or $10^{-3}$ nm$^{-2}$, on a patch of 100 nm by 100 nm gives 10 atoms on average. They arrive over $L=10$ layers, so $\lambda=1$. In all, 50 layers (14.1 nm) are grown.

From (7), $m_{10}=1-q^{10}=0.610$. The first mean in (9) is $10-0.9101\times0.610/0.0899=3.82$, and the other slices follow in the same way:

| Layers | Depth from start (nm) | Mean | Rms fluctuation |
|---|---:|---:|---:|
| 1–10 | 0–2.8 | 3.82 | 1.96 |
| 11–20 | 2.8–5.7 | 3.77 | 1.94 |
| 21–30 | 5.7–8.5 | 1.47 | 1.21 |
| 31–50 | 8.5–14.1 | 0.80 | 0.89 |

On average 0.14 atom remains on the surface. More than half of the dose lies above the layers grown during the pulse, yet the mean of slice 2 is 3.77 whether slice 1 is empty or holds eight atoms.

Compare a fixed dose of ten atoms, all present before the first burial trial, with the same $p$. Now $P_1=0.610$ and $P_2=0.238$, and the covariance is $-10\times0.610\times0.238=-1.45$. By (11) the variances are 2.38 and 1.81, so the correlation coefficient is $-0.70$. If slice 1 is empty, all ten atoms went elsewhere and slice 2 holds $10\times0.238/0.390=6.1$ on average. If slice 1 holds eight, the figure is $2\times0.238/0.390=1.2$. The profile is smeared in both cases; the law of the total makes the difference.

For the original pulse with atoms arriving in pairs, (14) gives a covariance of 1.27 between slices 1 and 2. The variances rise too, and the correlation is 0.23. Crowding can be followed by propagating the joint probabilities numerically, layer by layer. With a Poisson dose of mean 10 present at the start and burial probability $p/(1+s/20)$ for $s$ surface atoms, the correlation is $-0.06$. With constant $p$ and the same dose it is zero.

The independent counts $B_n$ in single layers also give a patch-averaged estimate of the spread in threshold voltage that these dopants cause in a device. Let a gate cover the patch on the final surface, let all buried silicon atoms be ionised donors, and neglect fringing fields. At threshold, with the field below the donors held fixed, a donor at distance $h$ from the gate adds the patch-averaged field $e/(\varepsilon_0\varepsilon_rA)$ between itself and the gate, where $A$ is the patch area. The threshold shift therefore has size $eh/(\varepsilon_0\varepsilon_rA)$, which is 0.140 mV per nm for $\varepsilon_r=12.9$. With layer centres at $h_n=(M-n+\tfrac12)d$, independence removes all cross terms:

$$
\mathrm{Var}\sum_nh_nB_n=\sum_nh_n^2m_n .
\tag{16}
$$

Summing over the profile gives a mean $\sum_nh_nm_n$ of 98.9 nm and an rms fluctuation of 32.6 nm. Multiplication by 0.140 mV/nm gives a mean shift of 13.9 mV and an rms spread of 4.6 mV between nominally identical patches. The threshold of a real device also depends on where the donors lie within the patch, because current favours the paths with the lowest barrier; the average leaves this out.

## How far a real layer may depart

The temperature and segregation length are meant as rough values for silicon delta doping by molecular-beam epitaxy. The dose is light. For these numbers, shared drift is a small effect. If the dose is 2% high or low with equal chance, (15) gives the covariance $(0.02)^2\mu_1\mu_2$ and a correlation of 0.0015. A segregation length 5% high or low gives 0.0011, and 25% gives 0.02. The drift covariance grows as the square of the patch area and the Poisson variance only as the area, so on a patch of 1 µm by 1 µm the 2% and 5% drifts give 0.13 and 0.09. Site blocking is also weak: the surface population peaks at $\lambda(1-q^{10})/p=6.8$ atoms, a coverage of about $10^{-4}$ of the sites.

Repulsion between ionised surface donors may matter more. Suppose that they reach lateral equilibrium and that no carriers screen them. For a density ripple of wavenumber $k$, the ideal-gas stiffness $k_BT/\nu$, with $\nu$ the surface density, is increased by the Coulomb term $e^2/(2\varepsilon_0\bar\varepsilon k)$. In linear response, the mean-square density fluctuation is thus multiplied by the factor

$$
F=\frac{1}{1+C},\qquad
C=\frac{\nu e^2}{2\varepsilon_0\bar\varepsilon k\,k_BT}.
\tag{17}
$$

At the boundary with vacuum, $\bar\varepsilon=(12.9+1)/2$. For a wavelength equal to the patch width and the peak population, $C=0.19$ and $F=0.84$. The count in a square patch of width $w$ mixes all wavelengths, however. Its variance, relative to the Poisson value, is the average of $F$ over wavevectors $(k_x,k_y)$ with a weight proportional to $[\sin(k_xw/2)/(k_xw/2)]^2[\sin(k_yw/2)/(k_yw/2)]^2$. Most of this weight lies at wavelengths longer than the patch width, for which $C$ is larger, and the average is 0.70. In this linear approximation, the variance of the surface population is about 30% below the Poisson value. If these atoms stayed in the patch and were buried independently from then on, a fraction $3.77/6.79=0.56$ of them would enter slice 2, and by (11) its variance would be lower by $0.56\times30\%$, or about 17%. If instead the surface returned to lateral equilibrium in every layer, with only surface atoms interacting, the reduction would be about 2%. These figures leave out the donors already buried a few nanometres down, which also repel the surface atoms. Including them in the same linear response, with equilibrium in every layer and their depth neglected, puts the variance of the peak surface population about 26% below the Poisson value, those of slices 1 and 2 about 15% below, and gives these two slices a correlation near $-0.16$. Screening or slow lateral motion weakens the effect; at 850 K, thermally generated carriers alone may screen over 50 to 100 nm, which raises the average of $F$ only to about 0.72 to 0.76. At one layer per second, lateral equilibrium needs a surface diffusion coefficient of roughly $10^{-10}$ cm$^2$/s or more. Since $C$ is proportional to density, a tenfold dose gives $C=1.9$ under the same assumptions. The departure from independent Poisson counts, already visible at the light dose, is then larger still unless screening or slow motion suppresses the repulsion.

Numerical values quoted here were computed with a short program.
